# Charged-defect images in piezoelectric crystals: permittivity and Madelung shift for ZnO: a program that tests the result

```python
"""Charged-defect images in a piezoelectric crystal.

Result under test: relaxed periodic images interact through
    4 pi / (k^2 eps(n)),  eps(n) = n.epsS.n + g.inv(Gamma).g / eps0,
    g_i = e_kij n_k n_j,  Gamma_ik = C_ijkl n_j n_l,  n = k/|k|.
epsS: static relative permittivity at clamped strain; C: stiffness (GPa);
e: piezoelectric constants (C/m^2); x = cos^2 of the angle between n and c.
The Madelung potential v (1/nm) is that of all images and the uniform
background at the defect; the correction to the cell energy is -q^2 v/2
times e^2/(4 pi eps0). ZnO constants are rough, rounded typical values.
"""
import math
import numpy as np
from numpy.polynomial import Polynomial, Chebyshev
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import erfc, eval_legendre, gamma

# vacuum permittivity in C^2/(m^4 GPa), Coulomb constant in eV nm
EPS0 = const.epsilon_0 * 1e9
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]

C11, C12, C13, C33, C44 = 210.0, 120.0, 105.0, 210.0, 42.0
E31, E33, E15 = -0.6, 1.3, -0.5
EPS_PERP, EPS_PAR = 8.3, 8.8
A_LAT, C_LAT = 0.325, 0.52
CHARGE = 2

nodes, weights = np.polynomial.legendre.leggauss(80)
MU, W = (nodes + 1) / 2, weights / 2


def stiffening_ratio(x):
    """Numerator and denominator of g.inv(Gamma).g for wurtzite."""
    g11 = C11 * (1 - x) + C44 * x
    g33 = C44 * (1 - x) + C33 * x
    mix = x * (1 - x)
    gz = E15 * (1 - x) + E33 * x
    num = (g33 * mix * (E15 + E31)**2
           - 2 * (C13 + C44) * (E15 + E31) * mix * gz + g11 * gz**2)
    den = g11 * g33 - (C13 + C44)**2 * mix
    return num, den


def stiffening(x):
    num, den = stiffening_ratio(x)
    return num / den / EPS0


def clamped(x):
    return EPS_PERP * (1 - x) + EPS_PAR * x


def full(x):
    return clamped(x) + stiffening(x)


def relaxed_permittivity(n, stiff, piezo, eps):
    """Relax displacement amplitudes at fixed charge (D along n = 1)."""
    def energy(a):
        strain = np.array([n[0]*a[0], n[1]*a[1], n[2]*a[2],
                           n[1]*a[2] + n[2]*a[1],
                           n[0]*a[2] + n[2]*a[0],
                           n[0]*a[1] + n[1]*a[0]])
        permittivity = EPS0 * (n @ eps @ n)
        field = (1 - n @ piezo @ strain) / permittivity
        return 0.5 * strain @ stiff @ strain + 0.5 * permittivity * field**2
    best = minimize(energy, np.zeros(3), method="BFGS",
                    options={"gtol": 1e-7})
    return 1 / (2 * best.fun * EPS0)


def stiffness_matrix(c11, c12, c13, c33, c44, c66):
    m = np.diag([c11, c11, c33, c44, c44, c66]).astype(float)
    m[0, 1] = m[1, 0] = c12
    m[0, 2] = m[2, 0] = m[1, 2] = m[2, 1] = c13
    return m


# --- permittivity: closed form against direct relaxation ---
stiff_w = stiffness_matrix(C11, C12, C13, C33, C44, (C11 - C12) / 2)
piezo_w = np.zeros((3, 6))
piezo_w[0, 4] = piezo_w[1, 3] = E15
piezo_w[2, :3] = E31, E31, E33
eps_w = np.diag([EPS_PERP, EPS_PERP, EPS_PAR])
rng = np.random.default_rng(3)
relax_error = 0.0
for _ in range(12):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    direct = relaxed_permittivity(n, stiff_w, piezo_w, eps_w)
    relax_error = max(relax_error, abs(direct - full(n[2]**2)))
assert relax_error < 1e-5

# zincblende: a quadratic form would have to be isotropic
zc11, zc12, zc44, ze14, zeps = 100.0, 60.0, 50.0, 0.5, 10.0
stiff_z = stiffness_matrix(zc11, zc12, zc12, zc11, zc44, zc44)
piezo_z = np.zeros((3, 6))
piezo_z[0, 3] = piezo_z[1, 4] = piezo_z[2, 5] = ze14
zinc = []
for axis, expected in (((1, 0, 0), 0.0),
                       ((1, 1, 0), ze14**2 / zc44),
                       ((1, 1, 1), 4*ze14**2 / (zc11 + 2*zc12 + 4*zc44))):
    n = np.array(axis) / np.linalg.norm(axis)
    added = relaxed_permittivity(n, stiff_z, piezo_z, zeps*np.eye(3)) - zeps
    assert abs(added - expected / EPS0) < 1e-5
    zinc.append(added)

# stress-free tensor and the two-sided bound
eps_free = eps_w + piezo_w @ np.linalg.solve(stiff_w, piezo_w.T) / EPS0


def free(x):
    return eps_free[0, 0] * (1 - x) + eps_free[2, 2] * x


grid = np.linspace(0, 1, 2001)
assert np.all(full(grid) >= clamped(grid) - 1e-12)
assert np.all(full(grid) <= free(grid) + 1e-12)

# wurtzite: polynomial division must leave a remainder
num_poly, den_poly = stiffening_ratio(Polynomial([0.0, 1.0]))
_, remainder = divmod(num_poly, den_poly)
remainder_share = np.max(np.abs(remainder.coef)) / np.max(np.abs(num_poly.coef))
assert remainder_share > 1e-2

# best ellipsoid by least squares over the sphere, and axis-matched one
design = np.stack([1 - MU**2, MU**2], axis=1) * np.sqrt(W)[:, None]
fit = np.linalg.lstsq(design, full(MU**2) * np.sqrt(W), rcond=None)[0]


def fitted(x):
    return fit[0] * (1 - x) + fit[1] * x


def axis_matched(x):
    return full(0.0) * (1 - x) + full(1.0) * x


fit_miss = np.max(np.abs(full(grid) - fitted(grid)))
assert fit_miss > 0.05


# --- lattice sums ---
def hexagonal_cell(n, m):
    a, c = n * A_LAT, m * C_LAT
    return np.array([[a, 0, 0], [-a/2, a*np.sqrt(3)/2, 0], [0, 0, c]])


def lattice_points(basis, radius):
    """Lengths and cos^2(angle to c) of nonzero lattice vectors."""
    limit = np.ceil(radius * np.linalg.norm(np.linalg.inv(basis), axis=0))
    axes = [np.arange(-int(k), int(k) + 1) for k in limit]
    idx = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    p = idx @ basis
    r2 = np.sum(p * p, axis=1)
    keep = (r2 > 1e-12) & (r2 <= radius**2)
    return np.sqrt(r2[keep]), p[keep, 2]**2 / r2[keep]


def flat_filter(s, order):
    return np.exp(-s) * sum(s**j / math.factorial(j)
                            for j in range(order + 1))


def sphere_mean(inverse_eps):
    return np.sum(W * inverse_eps(MU**2))


def madelung(cell, inverse_eps, kappa, order=3):
    """Filtered reciprocal sum minus integral; order 0 = Gaussian charge."""
    volume = abs(np.linalg.det(cell))
    k, x = lattice_points(2*np.pi*np.linalg.inv(cell).T, 6.2 * kappa)
    total = np.sum(4*np.pi * flat_filter((k/kappa)**2, order)
                   * inverse_eps(x) / k**2) / volume
    radial = kappa * sum(gamma(j + 0.5) / (2 * math.factorial(j))
                         for j in range(order + 1))
    return total - 2 / np.pi * sphere_mean(inverse_eps) * radial


def circle_mean(inverse_eps, sin2):
    """Mean of 1/eps on the great circle normal to R; sin2 = sin^2 of R."""
    psi = (np.arange(256) + 0.5) * 2 * np.pi / 256
    return np.mean(inverse_eps(np.multiply.outer(sin2, np.sin(psi)**2)), -1)


def madelung_real(cell, inverse_eps, rho):
    """Filtered real-space image sum minus background, order 3."""
    volume = abs(np.linalg.det(cell))
    r, x = lattice_points(cell, 6.2 * rho)
    angular = Chebyshev.interpolate(lambda y: circle_mean(inverse_eps, y),
                                    50, domain=[0, 1])
    images = np.sum(angular(1 - x) / r * flat_filter((r/rho)**2, 3))
    return images - 4*np.pi*sphere_mean(inverse_eps) * 2*rho**2 / volume


def ewald_ellipsoid(cell, perp, par):
    """Standard anisotropic Ewald sum with complementary error function."""
    volume = abs(np.linalg.det(cell))
    size = volume**(1/3)
    split = np.sqrt(np.pi * perp) / size
    det = perp**2 * par
    r, x = lattice_points(cell, 6 * size)
    d = r * np.sqrt((1 - x)/perp + x/par)
    k, y = lattice_points(2*np.pi*np.linalg.inv(cell).T, 30 / size)
    kek = k**2 * (perp*(1 - y) + par*y)
    return (np.sum(erfc(split*d) / d) / np.sqrt(det)
            + np.sum(4*np.pi*np.exp(-kek/(4*split**2)) / kek) / volume
            - 2*split/np.sqrt(np.pi*det) - np.pi/(volume*split**2))


def inverse(eps_function):
    return lambda x: 1 / eps_function(x)


def correction(cell, inverse_eps, factor=24.0):
    size = abs(np.linalg.det(cell))**(1/3)
    return -0.5*CHARGE**2*COULOMB*madelung(cell, inverse_eps, factor/size)


# great-circle potential against the ellipsoid formula
sin2 = np.linspace(0, 1, 9)
known = 1 / np.sqrt(EPS_PERP**2 * EPS_PAR
                    * (sin2/EPS_PERP + (1 - sin2)/EPS_PAR))
assert np.max(np.abs(circle_mean(inverse(clamped), sin2)/known - 1)) < 1e-10

cell = hexagonal_cell(5, 3)
volume = np.linalg.det(cell)
size = volume**(1/3)
v_clamped = madelung(cell, inverse(clamped), 24/size)
assert abs(v_clamped / ewald_ellipsoid(cell, EPS_PERP, EPS_PAR) - 1) < 1e-7
v_full = madelung(cell, inverse(full), 24/size)
v_real = madelung_real(cell, inverse(full), 4*size)
assert abs(v_real / v_full - 1) < 1e-5

models = {"clamped tensor": clamped, "full eps(n)": full,
          "stress-free tensor": free, "best-fit ellipsoid": fitted,
          "axis-matched ellipsoid": axis_matched}
energy = {name: correction(cell, inverse(f)) for name, f in models.items()}
e_full = energy["full eps(n)"]
shift = e_full - energy["clamped tensor"]
assert energy["clamped tensor"] > e_full > energy["stress-free tensor"]
cutoff_shift = correction(cell, inverse(full), 36.0) - e_full
assert abs(cutoff_shift) < 1e-5

# Legendre series of 1/eps: material coefficients times cell constants
parts = []
for l in range(0, 15, 2):
    coefficient = (2*l + 1) * np.sum(W * eval_legendre(l, MU) / full(MU**2))
    parts.append(coefficient * correction(
        cell, lambda x, l=l: eval_legendre(l, np.sqrt(x))))
assert abs(sum(parts) - e_full) < 2e-4

# --- sizes of what is left out ---
stronger = correction(cell, lambda x: 1/(clamped(x) + 1.21*stiffening(x)))
sigma = 0.06
e_gauss = -0.5*CHARGE**2*COULOMB*madelung(cell, inverse(full), 1/sigma, 0)
bulk = (2*(C11 + C12) + 4*C13 + C33) / 9
relax_volume = 0.01
dipole_energy = bulk*1e9*relax_volume**2*1e-27/(2*volume)/const.e
k_short = np.min(lattice_points(2*np.pi*np.linalg.inv(cell).T, 10.0)[0])
phase = k_short * C_LAT / 4
softening = 1 - (np.sin(phase) / phase)**2
half = 3 * C_LAT / 2
field = CHARGE*COULOMB*circle_mean(inverse(full), np.array([0.0]))[0]/half**2
strain = E33 * field * 1e9 / (C33 * 1e9)
eps_mean = 1 / sphere_mean(inverse(full))
carriers, temperature = 1e17, 300.0
debye = np.sqrt(const.epsilon_0*eps_mean*const.k*temperature
                / (carriers*1e6*const.e**2)) * 1e9

print("ZnO, rough rounded constants")
print(f"C11 C12 C13 C33 C44 = {C11:.0f} {C12:.0f} {C13:.0f} {C33:.0f} {C44:.0f} GPa")
print(f"e31 e33 e15 = {E31} {E33} {E15} C/m^2")
print(f"clamped eps perp, par = {EPS_PERP} {EPS_PAR}")
print(f"stress-free eps perp, par = {eps_free[0,0]:.3f} {eps_free[2,2]:.3f}")
print(f"best-fit ellipsoid perp, par = {fit[0]:.3f} {fit[1]:.3f}")
print("angle to c (deg): added term, full eps, best-fit ellipsoid")
for degrees in range(0, 91, 15):
    x = np.cos(np.radians(degrees))**2
    print(f"  {degrees:2d}: {stiffening(x):.3f} {full(x):.3f} {fitted(x):.3f}")
print(f"largest miss of best-fit ellipsoid in eps = {fit_miss:.3f}")
print(f"division remainder / largest numerator coeff. = {remainder_share:.3f}")
print(f"largest error, closed form vs relaxation = {relax_error:.1e}")
print(f"zincblende test C11 C12 C44 = {zc11:.0f} {zc12:.0f} {zc44:.0f} GPa")
print(f"zincblende test e14 = {ze14} C/m^2, eps = {zeps:.0f}")
print("  added term [100] [110] [111] = "
      + " ".join(f"{abs(z):.4f}" for z in zinc))
print(f"lattice a, c = {A_LAT} {C_LAT} nm; charge = +{CHARGE}")
print(f"5x5x3 cell: 300 atoms, volume = {volume:.4f} nm^3")
print(f"v clamped, full = {v_clamped:.6f} {v_full:.6f} 1/nm")
print(f"v full, real-space sum = {v_real:.6f} 1/nm")
print("correction to the cell energy, 5x5x3 (eV)")
for name, value in energy.items():
    print(f"  {name}: {value:.5f}")
print(f"piezoelectric change = {1000*shift:.2f} meV = {shift/HARTREE:.6f} Ha")
print(f"relative change = {100*shift/energy['clamped tensor']:.2f} %")
print(f"shift on raising cutoff 24/L to 36/L = {cutoff_shift:.1e} eV")
print("Legendre parts l=0,2,4,6 (meV) = "
      + " ".join(f"{1000*p:.2f}" for p in parts[:4]))
print("other cells: clamped, full, best-fit ellipsoid (eV)")
for n_side, n_high in ((7, 2), (3, 6)):
    other = hexagonal_cell(n_side, n_high)
    values = [correction(other, inverse(f)) for f in (clamped, full, fitted)]
    print(f"  {n_side}x{n_side}x{n_high}: "
          + " ".join(f"{v:.5f}" for v in values))
print("sizes of neglected effects, 5x5x3")
print(f"  all e_ij up 10 %: {1000*(stronger - e_full):.2f} meV")
print(f"  charge of rms radius {np.sqrt(3)*sigma:.3f} nm: "
      f"{1000*(e_gauss - e_full):.2f} meV")
print(f"  elastic dipole, {relax_volume} nm^3 assumed: {1000*dipole_energy:.1f} meV")
print(f"  elastic softening at shortest G: {100*softening:.1f} %")
print(f"  field of one charge at {half:.2f} nm on c: {10*field:.2f} MV/cm")
print(f"  ratio e33*E/C33 there (not the local strain): {100*strain:.2f} %")
print(f"  Debye length, 1e17 cm^-3, 300 K: {debye:.1f} nm")
print("finished without a failed check")
```

Output:

```
ZnO, rough rounded constants
C11 C12 C13 C33 C44 = 210 120 105 210 42 GPa
e31 e33 e15 = -0.6 1.3 -0.5 C/m^2
clamped eps perp, par = 8.3 8.8
stress-free eps perp, par = 8.972 11.278
best-fit ellipsoid perp, par = 8.527 10.469
angle to c (deg): added term, full eps, best-fit ellipsoid
   0: 0.909 9.709 10.469
  15: 1.382 10.148 10.338
  30: 1.688 10.363 9.983
  45: 0.977 9.527 9.498
  60: 0.185 8.610 9.012
  75: 0.305 8.639 8.657
  90: 0.672 8.972 8.527
largest miss of best-fit ellipsoid in eps = 0.760
division remainder / largest numerator coeff. = 0.934
largest error, closed form vs relaxation = 2.5e-14
zincblende test C11 C12 C44 = 100 60 50 GPa
zincblende test e14 = 0.5 C/m^2, eps = 10
  added term [100] [110] [111] = 0.0000 0.5647 0.2689
lattice a, c = 0.325 0.52 nm; charge = +2
5x5x3 cell: 300 atoms, volume = 3.5675 nm^3
v clamped, full = -0.221210 -0.207386 1/nm
v full, real-space sum = -0.207386 1/nm
correction to the cell energy, 5x5x3 (eV)
  clamped tensor: 0.63707
  full eps(n): 0.59726
  stress-free tensor: 0.55564
  best-fit ellipsoid: 0.58962
  axis-matched ellipsoid: 0.58534
piezoelectric change = -39.81 meV = -0.001463 Ha
relative change = -6.25 %
shift on raising cutoff 24/L to 36/L = -6.7e-08 eV
Legendre parts l=0,2,4,6 (meV) = 590.34 1.31 4.54 -2.81
other cells: clamped, full, best-fit ellipsoid (eV)
  7x7x2: 0.46506 0.45853 0.40506
  3x3x6: 0.15744 0.14851 0.22549
sizes of neglected effects, 5x5x3
  all e_ij up 10 %: -6.97 meV
  charge of rms radius 0.104 nm: -4.47 meV
  elastic dipole, 0.01 nm^3 assumed: 12.5 meV
  elastic softening at shortest G: 8.8 %
  field of one charge at 0.78 nm on c: 5.28 MV/cm
  ratio e33*E/C33 there (not the local strain): 0.33 %
  Debye length, 1e17 cm^-3, 300 K: 11.4 nm
finished without a failed check
```
